# Screening of intersubband Coulomb elements in a two-subband electron gas

**Q:** I need the rate at which charged donors scatter electrons from the second subband of a quantum well to the first. I have the bare matrix elements $v_{ij}(q)$ of the donor potential. Screening divides a potential by $\varepsilon(q)$, and taking a matrix element is a linear operation, so I divide each $v_{ij}$ by the same $\varepsilon(q)$. What could go wrong?

**A:** The linearity is fine. The trouble is the first claim. Write the external potential energy as $\Phi(z)e^{i\mathbf q\cdot\mathbf r}$, with $\mathbf r$ and $\mathbf q$ in the plane of the well. Dividing by a number that depends on $q$ alone assumes that the potential of the displaced electrons has the same profile in $z$ as the external one. In a bulk crystal treated as uniform, a plane wave does induce a potential of its own shape. In a well, the electrons can rearrange only into the profiles their subbands allow.

**Q:** Then show me which profiles they allow, and let the equations decide.

**A:** Take two subbands with real, orthonormal envelopes $\varphi_1,\varphi_2$ and energies $E_i+Ak^2$, where $A=\hbar^2/2m$. The electrons are in equilibrium, the background permittivity $\kappa\varepsilon_0$ is uniform, and the disturbance is static and weak. I use potential energies for a repulsive unit charge; a donor reverses the sign of both bare and screened elements.

With $c=e^2/(2\kappa\varepsilon_0)$, Poisson's equation for a unit charge at $z_0$ is

$$\left(q^2-\partial_z^2\right)\Phi=2c\,\delta(z-z_0),\qquad \Phi=\frac cq e^{-q|z-z_0|}.$$

The slope of this solution drops from $+c$ to $-c$ at $z_0$, as the source requires. Its matrix elements are

$$v_{ij}=\frac cq\int\rho_{ij}(z)\,e^{-q|z-z_0|}dz,\qquad \rho_{ij}=\varphi_i\varphi_j .$$

Let $W_{ij}$ be the elements of the total potential energy, external plus induced. In the random-phase approximation the electrons respond to it as independent particles. The static density matrix commutes with the Hamiltonian, so to first order, for states $a,b$,

$$(E_b-E_a)\,\delta\rho_{ba}+W_{ba}(f_a-f_b)=0
\;\Rightarrow\;
\delta\rho_{ba}=\frac{f_a-f_b}{E_a-E_b}W_{ba}.$$

Summing over in-plane states and two spins gives

$$\delta n(z)=\sum_{ij}\rho_{ij}\Pi_{ij}W_{ij},\qquad
\Pi_{ij}=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_i(\mathbf k)-f_j(\mathbf k+\mathbf q)}{E_i+Ak^2-E_j-A|\mathbf k+\mathbf q|^2}.$$

The substitution $\mathbf k\to-\mathbf k-\mathbf q$ shows that $\Pi_{12}=\Pi_{21}$. Since also $\rho_{12}=\rho_{21}$ and $W_{12}=W_{21}$, these two terms merge. Three profiles remain, $p=11,22,12$, with responses

$$\chi_{11}=\Pi_{11},\qquad \chi_{22}=\Pi_{22},\qquad \chi_{12}=2\Pi_{12}.$$

All are negative, because the Fermi function falls with total energy.

**Q:** And the induced density creates its own potential.

**A:** Yes. Its Poisson solution, projected on the pair $p$, closes the system:

$$W_p=v_p+\sum_{p'}V_{pp'}\chi_{p'}W_{p'},\qquad
V_{pp'}=\frac cq\iint\rho_p(z)e^{-q|z-z'|}\rho_{p'}(z')\,dz\,dz'.$$

Moving the sum to the left gives

$$\sum_{p'}\varepsilon_{pp'}W_{p'}=v_p,\qquad \varepsilon_{pp'}=\delta_{pp'}-V_{pp'}\chi_{p'},\qquad W=\varepsilon^{-1}v .$$

For the screened interaction between electrons, the source is the density $\rho_{p'}$ instead of a donor. Its bare elements are a column of $V$, so that interaction is $\varepsilon^{-1}V$.

**Q:** A matrix might still act like a number. Can you exclude that?

**A:** For one particular source, no. If $W=v/s$, then $\varepsilon W=v$ becomes $\varepsilon v=sv$. A source whose $v$ is an eigenvector of $\varepsilon$ is therefore divided by one number.

For the same $s$ to serve charges at every $z_0$, more is needed. Suppose fixed weights $w_p$ gave $\sum_pw_pv_p(z_0)=0$ for every $z_0$. That sum is the potential at $z_0$ of the charge profile $\sum_pw_p\rho_p$, so by Poisson's equation the profile itself would vanish:

$$w_{11}\varphi_1^2+w_{22}\varphi_2^2+w_{12}\varphi_1\varphi_2=0 .$$

This would restrict $\varphi_2/\varphi_1$ to at most two constant values, whereas the ratio varies continuously across the well. The vectors $v(z_0)$ therefore span all three dimensions, and a common divisor requires $\varepsilon=s\cdot1$. But

$$\varepsilon_{11,22}=-V_{11,22}\chi_{22}>0,$$

because $V_{11,22}$ integrates a positive function and $\chi_{22}<0$. No common scalar exists.

**Q:** What if the upper subband is practically empty? Then $\chi_{22}$ vanishes.

**A:** That off-diagonal element goes, but not the one below it. In a mirror-symmetric well, where the 12 pair decouples, you would have

$$W_{11}=\frac{v_{11}}{1-V_{11,11}\chi_{11}},\qquad
W_{22}=v_{22}+V_{22,11}\chi_{11}W_{11}.$$

An electron visiting the upper subband is screened by the lower one, through a different overlap integral. Nor does $\chi_{12}$ vanish: the field can still mix the upper envelope into occupied states. At $q\to0$ the definition gives

$$\chi_{12}\to-\frac{2(n_1-n_2)}{E_{21}},\qquad E_{21}=E_2-E_1,$$

which remains finite at $n_2=0$.

**Q:** Why does the 12 pair decouple in a symmetric well?

**A:** There $\rho_{11}$ and $\rho_{22}$ are even about the midplane and $\rho_{12}$ is odd, while the kernel $e^{-q|z-z'|}$ is unchanged by reflection. Hence $V_{11,12}=V_{22,12}=0$. The matrix splits into a $2\times2$ block and a single number,

$$W_{12}=\frac{v_{12}}{1-V_{12,12}\chi_{12}} .$$

**Q:** So in that well my intersubband element *is* divided by a scalar.

**A:** By its own scalar, which differs most from the intrasubband one at long wavelengths. Take hard walls at $0$ and $L$ and a charge at $z_0=-d$. With $x=\pi z/L$,

$$\rho_{12}=\frac2L\sin x\sin2x=\frac1L(\cos x-\cos3x).$$

Expand $e^{-qz}$ in $v_{12}$. The constant term vanishes by orthogonality. For odd $m$, $\int_0^Lz\cos(m\pi z/L)dz=-2L^2/(m^2\pi^2)$, so the linear term gives

$$v_{12}\to-c\int z\rho_{12}dz=c\,\frac{2L}{\pi^2}\left(1-\frac19\right)=\frac{16cL}{9\pi^2}.$$

In $V_{12,12}$ the $1/q$ term vanishes because $\int\rho_{12}dz=0$. This leaves $-c\iint\rho_{12}|z-z'|\rho_{12}'$. Let $Q(s)=\int_0^s\rho_{12}dz$, with $Q(L)=0$. The distance $|z-z'|$ is the length of the set of points $s$ lying between $z$ and $z'$, so

$$\iint\rho_{12}|z-z'|\rho_{12}'=2\int_0^LQ(s)\,[Q(L)-Q(s)]\,ds=-2\int_0^LQ^2ds .$$

Here $Q=\frac1\pi(\sin x-\frac13\sin3x)$, so $\int Q^2ds=\frac{L}{2\pi^2}(1+\frac19)=\frac{5L}{9\pi^2}$ and $V_{12,12}\to10cL/(9\pi^2)$. With the limit of $\chi_{12}$,

$$\varepsilon_{12,12}\to1+\frac{20\,cL\,(n_1-n_2)}{9\pi^2E_{21}} .$$

Nothing diverges. The intersubband density has no net charge; it is a dipole layer across the well.

**Q:** And the intrasubband elements?

**A:** They respond with net charge. At small $q$, $v_{ii}=c/q-cd_i$ and $V_{ii,jj}=c/q-cD_{ij}$, where $d_i$ and $D_{ij}$ are mean distances $|z-z_0|$ and $|z-z'|$. Thus

$$W_{ii}=\tau-cd_i-c\sum_jD_{ij}\chi_{jj}W_{jj},\qquad
\tau=\frac cq\Big(1+\sum_j\chi_{jj}W_{jj}\Big).$$

The second relation, rewritten as $\sum_j\chi_{jj}W_{jj}=-1+q\tau/c$, has a regular limit. With $W_{ii}$ and $\tau$ finite, the induced charge tends to exactly $-1$: it cancels the external charge. The bare elements grow as $1/q$ while the screened ones stay finite, so their divisors grow as $1/q$. Put that divisor under $v_{12}$ and you send $W_{12}$ to zero, where the correct limit is finite.

The two intrasubband divisors need not merge either. For a charge outside the symmetric well, $d_i$ is the distance from the charge to the midplane for both subbands, so $d_1=d_2$ and

$$W_{11}-W_{22}=-c\sum_j(D_{1j}-D_{2j})\chi_{jj}W_{jj}$$

survives at $q\to0$. It becomes unimportant for a thin well, $cL(|\chi_{11}|+|\chi_{22}|)\ll1$.

**Q:** Give me numbers. How do you evaluate $\Pi_{ij}$ at finite temperature?

**A:** Split its two Fermi functions, cutting the same narrow strip around the zero of the denominator from both parts. The full integrand is finite there, so principal values suffice. In the $f_i$ part the denominator is $a-bk\cos\theta$, with $a=E_i-E_j-Aq^2$ and $b=2Aq$. Setting $t=\tan(\theta/2)$ and $\beta=bk$,

$$\int_0^{2\pi}\!\frac{d\theta}{a-\beta\cos\theta}=\int_{-\infty}^{\infty}\frac{2\,dt}{(a-\beta)+(a+\beta)t^2}
=\frac{2\pi\,\mathrm{sgn}\,a}{\sqrt{a^2-\beta^2}}\quad(|a|>\beta).$$

For $|a|<\beta$ the integrand is proportional to $1/(t^2-t_0^2)$. Its antiderivative, $\frac1{2t_0}\ln|(t-t_0)/(t+t_0)|$, vanishes at both ends, so the principal value is zero. Only $k<k_c=|a|/b$ contributes, and $k=k_c\sin\vartheta$ gives

$$T_{ij}=\frac{\mathrm{sgn}\,a}{\pi}\int_0^{k_c}\!\frac{k\,f_i\,dk}{\sqrt{a^2-b^2k^2}}
=\frac{a}{\pi b^2}\int_0^{\pi/2}\!\sin\vartheta\,f_i(k_c\sin\vartheta)\,d\vartheta .$$

In the other part, $\mathbf p=\mathbf k+\mathbf q$ produces the same expression with $i$ and $j$ exchanged, so $\Pi_{ij}=T_{ij}+T_{ji}$.

Now take a hard-walled well with $L=20$ nm, $m=0.067\,m_0$, $\kappa=12.9$, $T=300$ K and $4\times10^{11}$ electrons per cm². Then $c=701.4$ meV nm and $E_{21}=42.1$ meV; the subbands hold $3.24\times10^{11}$ and $0.76\times10^{11}$ cm⁻². Place a charge 5 nm outside the well. At $q=0.1$ nm⁻¹,

$$\chi_{11},\chi_{22},\chi_{12}=-(9.866,\;2.702,\;11.453)\times10^{-5}\ \text{meV}^{-1}\text{nm}^{-2}.$$

With $V_{11,11}=4836.4$, $V_{11,22}=4328.4$, $V_{22,22}=4216.1$ and $V_{12,12}=922.9$ meV nm², the intrasubband block is

$$\begin{pmatrix}1.4771&0.1170\\0.4270&1.1139\end{pmatrix},\qquad \det=1.595 .$$

The bare elements are $v_{11}=1669.9$, $v_{22}=1793.7$ and $v_{12}=592.4$ meV nm². Inversion gives, in the same unit,

$$W_{11}=\frac{1.1139(1669.9)-0.1170(1793.7)}{1.595}\approx1034,$$

$$W_{22}=\frac{1.4771(1793.7)-0.4270(1669.9)}{1.595}\approx1214,$$

$$W_{12}=\frac{592.4}{1+922.9\times11.453\times10^{-5}}=\frac{592.4}{1.1057}\approx536 .$$

**Q:** My scalar was $1-V_{11,11}(\chi_{11}+\chi_{22})$, all electrons counted with the lowest subband's form factor.

**A:** Here it equals $1.608$. It gives 1039, 1116 and 368 meV nm² for the three elements. The first is good, the second is 8% below the matrix result, and the third is 31% below. The divisors $v/W$ actually needed are:

| $q$ (nm⁻¹) | 11 | 22 | 12 | your scalar |
|---|---|---|---|---|
| 0.01 | 9.85 | 8.93 | 1.18 | 9.68 |
| 0.03 | 3.71 | 3.36 | 1.16 | 3.67 |
| 0.10 | 1.61 | 1.48 | 1.11 | 1.61 |
| 0.30 | 1.10 | 1.05 | 1.04 | 1.10 |

At $q=0.01$ nm⁻¹ the scalar makes $W_{12}$ about eight times too small. The limiting formulas give $v_{12}\to2527$ meV nm², a divisor of 1.186 and $W_{12}\to2130$ meV nm². The intrasubband divisors still differ by about 10% at the smallest $q$ listed, in line with the finite $W_{11}-W_{22}$ above.

The electron–electron elements behave similarly. At $q=0.1$ nm⁻¹ the ratios of bare to screened interaction are 1.58 for $(11,11)$, 1.54 for $(22,22)$, 1.60 for $(11,22)$ and 1.11 for $(12,12)$.

**Q:** But elastic intersubband scattering never reaches $q=0$. Perhaps the error is harmless in a rate.

**A:** Energy conservation does limit it. For an electron of in-plane energy $E$ in subband 2, $k_2=\sqrt{E/A}$ and $k_1=\sqrt{(E+E_{21})/A}$. The smallest transfer is

$$q_{\min}=k_1-k_2=\frac{E_{21}/A}{k_1+k_2},$$

which decreases as $E$ grows. For $N$ donors per area with uncorrelated positions, the golden rule in the Born approximation gives the rate

$$\Gamma_{21}=\frac{2\pi}{\hbar}N\!\int\!\frac{d^2k'}{(2\pi)^2}|W_{12}|^2\delta(Ak'^2-E-E_{21})
=\frac{N}{4\pi A\hbar}\int_0^{2\pi}\!|W_{12}(q)|^2d\theta,$$

because $\int k'dk'\,\delta(\dots)=1/(2A)$. Here $q^2=k_1^2+k_2^2-2k_1k_2\cos\theta$.

Put half the donors 5 nm beyond each face, with $N$ equal to the electron density. Reflection changes only the sign of $W_{12}$, so both sheets contribute alike. Then:

| $E/k_BT$ | $q_{\min}$ (nm⁻¹) | matrix rate (s⁻¹) | matrix/scalar |
|---|---|---|---|
| 0 | 0.272 | $1.8\times10^{10}$ | 1.15 |
| 1 | 0.132 | $7.5\times10^{10}$ | 1.51 |
| 3 | 0.089 | $1.3\times10^{11}$ | 1.95 |

Averaged over the electrons in subband 2, the matrix gives $6.8\times10^{10}$ s⁻¹ and your scalar $4.3\times10^{10}$ s⁻¹. The scalar rate is 36% too low relative to the matrix rate. The error is small at the subband bottom and grows with energy, as smaller transfers become available.

**Q:** What changes if a gate tilts the well?

**A:** Parity is lost, $V_{11,12}$ and $V_{22,12}$ are in general nonzero, and the full $3\times3$ inversion is needed. With a uniform field of 0.02 MV/cm inside the same hard walls, and the density held fixed, the 12 row at $q=0.1$ nm⁻¹ is $(0.0158,\,-0.0045,\,1.1002)$. The full inversion gives $W_{12}=542.5$ meV nm²; dropping the coupling gives 554.7. For this tilt and this source the coupling matters by about 2% at this $q$ and by 5–6% at $q=0.01$ nm⁻¹, in both cases far less than using the wrong divisor.

I also solved Poisson's equation directly on a grid, with the induced density included but no form factors. For $q=0.03$, 0.1 and 0.3 nm⁻¹, in the flat and tilted wells, it reproduced every screened donor element within 0.2%.

**Q:** How close is this to a real GaAs channel?

**A:** The mass, permittivity and density are rough values for a modulation-doped GaAs/AlGaAs well; a 5 nm spacer is short for a high-mobility structure. I recalculated two changes: a finite barrier together with Hartree bending, and more subbands. The first moves the rate far more. With a rough 250 meV barrier, $E_{21}$ falls from 42 to 31 meV, and self-consistent Hartree bending lowers it to 28 meV. With both included, at the same density, temperature and donor positions, the mean matrix rate rises to $2.6\times10^{11}$ s⁻¹, nearly four times the hard-wall value. The matrix-to-scalar ratio moves much less, from 1.57 to 1.71. These finite-barrier figures keep two subbands and use the well's mass in the barrier. A third subband, which holds 4% of the electrons there, gives $2.5\times10^{11}$ s⁻¹ and 1.65; a barrier mass of $0.092\,m_0$ with two subbands gives $2.9\times10^{11}$ s⁻¹ and 1.73. Keeping four subbands in the hard-walled well instead changes that ratio to 1.54.

Nonparabolicity would raise the mass of a thermal electron in subband 2 by roughly a tenth. The Coulomb energy of two electrons at the distance $1/\sqrt{\pi n}$, with $n$ the total electron density, is $0.48\,k_BT$, and the Born parameter $W_{12}/2A$ at $q=0.1$ nm⁻¹ is 0.47. Neither is very small, so the absolute rates need corrections that I have not calculated. A bulk estimate of polar-phonon absorption, taken in the limit of a slow electron, is $2.6\times10^{12}$ s⁻¹; it falls somewhat at thermal energies but stays well above either impurity rate. That figure counts all final states. For 2→1 transitions inside the well, with unscreened bulk phonons, absorption alone gives only about $4\times10^{11}$ s⁻¹; it is emission, about $3\times10^{12}$ s⁻¹, that outweighs the impurity rates. At 300 K, then, correcting the impurity screening should not be expected to change the total scattering rate by the same factor.

**Q:** When may I keep a scalar?

**A:** For intrasubband elements in this well, if an error of about 10% is acceptable; a thinner well in the sense above does better. For the 12 element of a symmetric two-subband well, use $1-V_{12,12}\chi_{12}$. At large $q$ every divisor here approaches one, and the choice loses importance. Otherwise, solve the three linear equations. The numerical output gives the remaining intermediate values.

## Table of computed values

```
well 20 nm, spacer 5 nm, T 300 K, kT 25.85 meV
mass 0.067 m0, kappa 12.9, density 4.0e+11 cm^-2
A 568.7 meV nm^2, c 701.4 meV nm
E1 14.03 meV, E2 56.12 meV, E21 42.09 meV
mu - E1 -14.77 meV
n1 3.239e+11, n2 7.607e+10 cm^-2
At q = 0.1 nm^-1, pair order 11, 22, 12:
chi (1e-5 /(meV nm^2)): -9.866 -2.702 -11.453
V row 11 (meV nm^2): 4836.4 4328.4 0.0
V row 22 (meV nm^2): 4328.4 4216.1 0.0
V row 12 (meV nm^2): 0.0 0.0 922.9
eps row 11: 1.4771 0.1170 0.0000
eps row 22: 0.4270 1.1139 0.0000
eps row 12: 0.0000 0.0000 1.1057
bare v (meV nm^2): 1669.9 1793.7 592.4
screened W (meV nm^2): 1034.4 1213.7 535.8
usual scalar 1.6078; v/scalar: 1038.6 1115.6 368.4
electron-electron divisors V/W for 11,11 22,22 11,22 12,12:
1.5809 1.5360 1.5955 1.1057
Divisor v/W needed: q (nm^-1), 11, 22, 12, usual scalar
0.01 9.849 8.927 1.176 9.679
0.03 3.708 3.364 1.157 3.667
0.10 1.614 1.478 1.106 1.608
0.20 1.213 1.136 1.061 1.208
0.30 1.100 1.052 1.035 1.095
q->0: v12 2526.7 meV nm^2, divisor 1.1860
q->0: W12 2130.4 meV nm^2
2->1 rate: E/kT, smallest q (nm^-1), matrix, scalar (1/s), ratio
0 0.272 1.837e+10 1.598e+10 1.150
1 0.132 7.543e+10 4.988e+10 1.512
3 0.089 1.316e+11 6.756e+10 1.948
thermal mean: 6.781e+10 4.330e+10 1/s, ratio 1.566
Tilt 0.02 MV/cm, q = 0.1 nm^-1: eps row 12: 0.0158 -0.0045 1.1002
W12 full 542.5, coupling dropped 554.7 meV nm^2
Neglected effects:
four subbands: n3/n 0.0130, W12(0.1) 528.5 meV nm^2
  mean rate 6.642e+10 1/s, ratio 1.537
barrier 250 meV: E21 31.23 meV, with Hartree 27.76 meV
  mean rate 2.646e+11 1/s, ratio 1.713
nonparabolic mass rise 2(E2+kT)/gap 12 %
Coulomb energy at mean spacing / kT 0.48
Born parameter W12(0.1)/(2A) 0.47
bulk polar-phonon absorption 2.6e+12 1/s
```
